# Why fast electrons excite optical phonons strongly in BN, weakly in silicon: a program that tests the result

```python
# Result under test: the strength with which a fast electron excites an optical
# phonon at small wavevector q is set by the total charge (ions + electrons) moved
# by the atoms. Per unit displacement that charge is -i q Zeff(q), with
#   Zeff(q -> 0) = Zborn / eps_inf    in a polar crystal,
#   Zeff(q) proportional to q         for the optical mode of a diamond-type crystal.
# Hence the cross-section goes as 1/q^2 (polar) or stays finite (nonpolar).
# Symbols: tau = atom position, Zborn = Born charge, eps = electronic dielectric
# constant, Q = dynamical quadrupole, mu = reduced mass, v = electron speed.
# Internal units are Hartree atomic units; printed units are stated on each line.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from pyscf import gto, scf, dft

BOHR_NM = sc.physical_constants['Bohr radius'][0] * 1e9
HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]
AMU = sc.atomic_mass / sc.m_e
C_AU = 1 / sc.fine_structure
KT = sc.k * 300 / sc.e / HARTREE_EV

# ---------- 1. Chain of charged sheets with self-consistent Hartree electrons ----
period, area, bond, width = 6.0, 12.0, 2.0, 0.4
volume = period * area
b = 2 * np.pi / period
nmax = 10
g = np.arange(-nmax, nmax + 1)
npw = len(g)
nk = 24
kmesh = (np.arange(nk) + 0.5) * b / nk - b / 2
positions = np.array([-bond / 2, bond / 2])


def smear(wavevector):
    return np.exp(-(wavevector * width) ** 2 / 2)


def shifted(coef, s):
    """Return coef(g+s) along axis 1, zero outside the basis."""
    out = np.zeros_like(coef)
    if s >= 0:
        out[:, :npw - s] = coef[:, s:]
    else:
        out[:, -s:] = coef[:, :npw + s]
    return out


def bands(k, potential):
    padded = np.zeros(4 * nmax + 1, complex)
    padded[nmax:3 * nmax + 1] = potential
    h = np.tile(padded[g[:, None] - g[None, :] + 2 * nmax], (len(k), 1, 1))
    i = np.arange(npw)
    h[:, i, i] += (k[:, None] + b * g) ** 2 / 2
    return np.linalg.eigh(h)


def ground_state(tau, charges):
    gv = b * g
    kernel = np.zeros(npw)
    kernel[g != 0] = 4 * np.pi / (volume * gv[g != 0] ** 2)
    ions = sum(z * smear(gv) * np.exp(-1j * gv * t) for z, t in zip(charges, tau))
    potential = -0.3 * kernel * ions
    for _ in range(300):
        c = bands(kmesh, potential)[1][:, :, 0]
        density = np.array([2 / nk * np.sum(c.conj() * shifted(c, s)) for s in g])
        change = kernel * (density - ions) - potential
        potential = potential + 0.5 * change
        if np.max(abs(change)) < 1e-11:
            return potential
    raise AssertionError('ground state did not converge')


def electron_centre(potential, n=200):
    c = bands(np.arange(n) * b / n, potential)[1][:, :, 0]
    nxt = np.concatenate([c[1:], shifted(c[:1], 1)])
    overlaps = np.sum(c.conj() * nxt, axis=1)
    return -period / (2 * np.pi) * np.angle(np.prod(overlaps / abs(overlaps)))


def born_charge(charges, atom, step=0.01):
    centres = []
    for sign in (1, -1):
        tau = positions.copy()
        tau[atom] += sign * step
        centres.append(electron_centre(ground_state(tau, charges)))
    return charges[atom] - 2 * (centres[0] - centres[1]) / (2 * step)


def effective_charges(q, potential, charges):
    """Zeff(q+G) for both atoms from linear response, and eps(q)."""
    e0, c0 = bands(kmesh, potential)
    e1, c1 = bands(kmesh + q, potential)
    m = np.array([np.einsum('kg,kgc->kc', c0[:, :, 0].conj(),
                            shifted(c1, s)[:, :, 1:]) for s in g])
    weight = 4 / nk / (e0[:, :1] - e1[:, 1:])
    chi = (m * weight).reshape(npw, -1) @ m.conj().reshape(npw, -1).T
    qg = q + b * g
    kernel = 4 * np.pi / (volume * qg ** 2)
    matrix = np.eye(npw) - kernel[:, None] * chi
    result = []
    for z, t in zip(charges, positions):
        ion = -1j * qg * z * smear(qg) * np.exp(-1j * b * g * t)
        dv = np.linalg.solve(matrix, -kernel * ion)
        result.append((ion - chi @ dv) / (-1j * qg))
    eps = (1 / np.linalg.inv(matrix)[nmax, nmax]).real
    return np.array(result), eps


polar, covalent = (0.75, 1.25), (1.0, 1.0)
v_polar = ground_state(positions, polar)
v_cov = ground_state(positions, covalent)
born_polar = [born_charge(polar, i) for i in (0, 1)]
born_cov = born_charge(covalent, 0)
z_lim, eps_polar = effective_charges(0.002, v_polar, polar)
z_lim = z_lim[:, nmax]
assert abs(sum(born_polar)) < 2e-3
assert abs(born_cov) < 2e-3
assert abs(born_polar[0]) > 0.05
for i in (0, 1):
    assert abs(z_lim[i].real - born_polar[i] / eps_polar) < 2e-3

q_list = [0.01, 0.02, 0.1]
opt_cov, opt_pol, sum_cov = [], [], []
for q in q_list:
    zc = effective_charges(q, v_cov, covalent)[0][:, nmax]
    zp = effective_charges(q, v_polar, polar)[0][:, nmax]
    opt_cov.append(abs(zc[0] - zc[1]) / 2)
    opt_pol.append(abs(zp[0] - zp[1]) / 2)
    sum_cov.append(abs(zc[0] + zc[1]))
assert abs(opt_cov[1] / opt_cov[0] - 2) < 0.1
assert abs(sum_cov[1] / sum_cov[0] - 4) < 0.2
assert abs(opt_pol[1] / opt_pol[0] - 1) < 0.05
# far outside the first zone the electrons no longer hide the ion
q_far = 0.1 + 4 * b
far = effective_charges(0.1, v_cov, covalent)[0][0, nmax + 4]
bare_fraction = abs(far / np.exp(-1j * 4 * b * positions[0])) / smear(q_far)
assert abs(bare_fraction - 1) < 0.05

print('Chain: period, bond, ion width (bohr):', period, bond, width)
print('Chain: area per atom column (bohr^2):', area)
print('Polar chain ion charges (e):', *polar)
print(f'Polar chain Born charges (e): {born_polar[0]:.4f} {born_polar[1]:.4f}')
print(f'Polar chain eps_inf: {eps_polar:.4f}')
print(f'Polar chain Zborn/eps_inf, atom 1 (e): {born_polar[0]/eps_polar:.4f}')
print(f'Polar chain Zeff at q=0.002/bohr, atom 1 (e): {z_lim[0].real:.4f}')
print(f'Covalent chain Born charge magnitude (e): {abs(born_cov):.4f}')
for q, p, c in zip(q_list, opt_pol, opt_cov):
    print(f'q={q:.2f}/bohr: optical |Zeff| polar, covalent (e): {p:.5f} {c:.5f}')
print(f'Covalent chain, q={q_far:.2f}/bohr: Zeff/bare ion: {bare_fraction:.4f}')

# ---------- 2. Rigid free atoms: screened nuclear charge Z - f(q) ----------------
a_np = 0.54 / BOHR_NM
g111 = 2 * np.pi * np.sqrt(3) / a_np


def atom_screening(symbol, spin):
    mol = gto.M(atom=symbol, spin=spin, basis='def2-svp', verbose=0)
    mf = scf.ROHF(mol)
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    if dm.ndim == 3:
        dm = dm[0] + dm[1]
    r2 = np.einsum('ij,ji', dm, mol.intor('int1e_r2'))
    grid = dft.gen_grid.Grids(mol)
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    rho = np.einsum('pi,ij,pj->p', ao, dm, ao, optimize=True) * grid.weights
    r = np.linalg.norm(grid.coords, axis=1)
    return r2, lambda q: np.sum(rho * (1 - np.sinc(q * r / np.pi)))


for symbol, spin in (('B', 1), ('N', 3), ('Si', 2)):
    r2, screened = atom_screening(symbol, spin)
    assert abs(screened(0.05) / (0.05 ** 2 * r2 / 6) - 1) < 0.02
    vals = [screened(x * BOHR_NM) for x in (1.0, 20.0, 200.0)]
    print(f'{symbol} atom ROHF/def2-SVP <r^2> (bohr^2): {r2:.2f}')
    print(f'{symbol} Z-f at 1, 20, 200 /nm (e): '
          f'{vals[0]:.5f} {vals[1]:.3f} {vals[2]:.3f}')
f_g111 = screened(g111)  # last atom in the loop is Si

# ---------- 3. Tetrahedral site symmetry of charge and quadrupole tensors --------
rng = np.random.default_rng(1)
t2 = rng.normal(size=(3, 3))
t3 = rng.normal(size=(3, 3, 3))
t3 = t3 + t3.transpose(0, 2, 1)
ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            ops.append(np.diag(signs) @ np.eye(3)[list(perm)])
avg2 = sum(o @ t2 @ o.T for o in ops) / len(ops)
avg3 = sum(np.einsum('ai,bj,ck,ijk->abc', o, o, o, t3) for o in ops) / len(ops)
pattern = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    pattern[p] = 1
assert np.allclose(avg2, avg2[0, 0] * np.eye(3))
assert np.allclose(avg3, avg3[0, 1, 2] * pattern) and abs(avg3[0, 1, 2]) > 1e-3

# ---------- 4. Worked example: 60 keV electrons, 1 mrad, 300 K -------------------
beam_kev, theta_c, thick_nm = 60.0, 1e-3, 50.0
beam = beam_kev * 1e3 / HARTREE_EV
gamma = 1 + beam / C_AU ** 2
v = C_AU * np.sqrt(1 - 1 / gamma ** 2)
k0 = gamma * v
qc = k0 * theta_c
thick = thick_nm / BOHR_NM

# round model parameters, rough regime of cubic boron nitride
a_p, zb, eps_p, w_p = 0.36 / BOHR_NM, 1.9, 4.5, 0.160 / HARTREE_EV
m1, m2 = 10.8 * AMU, 14.0 * AMU
mu_p, cell_p = m1 * m2 / (m1 + m2), a_p ** 3 / 4
# round model parameters, rough regime of silicon
quadrupole, eps_n, w_n, m_n = 0.70 / BOHR_NM, 12.0, 0.064 / HARTREE_EV, 28.1 * AMU
mu_n, cell_n = m_n / 2, a_np ** 3 / 4
occ_p, occ_n = 1 / np.expm1(w_p / KT), 1 / np.expm1(w_n / KT)

q_par = w_p / v
log_term = np.log(1 + (qc / q_par) ** 2)
strength_p = 2 * (occ_p + 1) * zb ** 2 / (mu_p * w_p * eps_p ** 2)
sigma_p = np.pi * strength_p / v ** 2 * log_term

# test against exact relativistic kinematics and explicit two-atom eigenvector
total = beam + C_AU ** 2 - w_p
k1 = np.sqrt(total ** 2 / C_AU ** 2 - C_AU ** 2)
vec = np.array([np.sqrt(mu_p / m1), -np.sqrt(mu_p / m2)])
moved = np.sum(np.array([zb, -zb]) / eps_p * vec / np.sqrt([m1, m2]))


def ring(x):
    th = np.exp(x)
    q2 = (k0 - k1) ** 2 + 4 * k0 * k1 * np.sin(th / 2) ** 2
    dsdo = gamma ** 2 * 4 / q2 ** 2 * (occ_p + 1) / (2 * w_p) * q2 * moved ** 2
    return dsdo * 2 * np.pi * np.sin(th) * th


numeric_p = quad(ring, np.log(1e-4 * q_par / k0), np.log(theta_c), limit=200)[0]
assert abs(numeric_p / sigma_p - 1) < 2e-3

# test against the dielectric loss function
w_to = np.sqrt(w_p ** 2 - 4 * np.pi * zb ** 2 / (cell_p * mu_p * eps_p))
eps_static = eps_p * (w_p / w_to) ** 2
w = np.linspace(0.5, 1.5, 200001) * w_p
damp = 1j * w * 0.002 * w_p
eps_w = eps_p * (w_p ** 2 - w ** 2 - damp) / (w_to ** 2 - w ** 2 - damp)
loss = (-1 / eps_w).imag * np.log(1 + (qc * v / w) ** 2) / (np.pi * v ** 2)
rate_dielectric = trapezoid(loss, w)
rate_charge = sigma_p / (occ_p + 1) / cell_p
assert abs(rate_dielectric / rate_charge - 1) < 0.01

# nonpolar crystal, beam along a cube axis, leading (quadrupole) order in q only:
# closed formula against explicit tensor sum over the disc
strength_n = 2 * (occ_n + 1) * quadrupole ** 2 / (8 * mu_n * w_n * eps_n ** 2)
sigma_n = np.pi * qc ** 2 * strength_n / v ** 2
rad = qc * np.sqrt((np.arange(400) + 0.5) / 400)[:, None]
phi = (np.arange(64) + 0.5) * 2 * np.pi / 64
qv = np.stack([rad * np.cos(phi), rad * np.sin(phi),
               np.full((400, 64), w_n / v)], axis=-1).reshape(-1, 3)
amp = 0
for sign in (1, -1):
    tensor = sign * quadrupole * pattern / eps_n
    amp = amp + sign / np.sqrt(2 * m_n) * 0.5 * np.einsum(
        'pb,pc,abc->pa', qv, qv, tensor, optimize=True)
dsig = 4 / np.sum(qv ** 2, 1) ** 2 * (occ_n + 1) / (2 * w_n) * np.sum(amp ** 2, 1)
numeric_n = dsig.mean() * np.pi * qc ** 2 / v ** 2
assert abs(numeric_n / sigma_n - 1) < 0.01
assert sigma_p > 100 * sigma_n

# wavevector that bounds half of the polar signal, checked by quadrature
q_half = q_par * np.sqrt(np.sqrt(1 + (qc / q_par) ** 2) - 1)
half = quad(ring, np.log(1e-4 * q_par / k0), np.log(q_half / k0), limit=200)[0]
assert abs(half / numeric_p - 0.5) < 2e-3

# neglected effects; the Bragg estimate holds for a beam tilted to excite a
# G111-type reflection, not for the cube-axis beam assumed in sigma_n
share_surface = np.log(1 + 1 / (thick * q_par) ** 2) / log_term
q_photon = np.sqrt(eps_static) * w_p / C_AU
sigma_bragg = (4 * f_g111 ** 2 / g111 ** 2 * (occ_n + 1) / (2 * w_n * m_n)
               * np.pi * qc ** 2 / v ** 2)

nm2 = BOHR_NM ** 2
print(f'Beam (keV), half-angle (mrad), slab (nm): {beam_kev} {theta_c*1e3} {thick_nm}')
print(f'Temperature 300 K: kT (meV): {KT*HARTREE_EV*1e3:.2f}')
print(f'v/c: {v/C_AU:.4f};  k0 (1/nm): {k0/BOHR_NM:.1f}')
print(f'Largest collected q (1/nm): {qc/BOHR_NM:.3f}')
print(f'Polar: a (nm), Zborn (e), eps_inf: {a_p*BOHR_NM:.2f} {zb} {eps_p}')
print(f'Polar: LO energy (meV), masses (u): {w_p*HARTREE_EV*1e3:.0f} '
      f'{m1/AMU:.1f} {m2/AMU:.1f}')
print(f'Nonpolar: a (nm), Q (e nm), eps_inf: {a_np*BOHR_NM:.2f} '
      f'{quadrupole*BOHR_NM:.2f} {eps_n}')
print(f'Nonpolar: optical energy (meV), mass (u): {w_n*HARTREE_EV*1e3:.0f} '
      f'{m_n/AMU:.1f}')
print(f'Phonon occupation polar, nonpolar: {occ_p:.4f} {occ_n:.4f}')
print(f'Polar: Zborn/eps_inf (e): {zb/eps_p:.4f}')
print(f'Polar: derived TO energy (meV): {w_to*HARTREE_EV*1e3:.1f}')
print(f'Polar: derived static dielectric constant: {eps_static:.2f}')
print(f'Polar: smallest q = omega/v (1/nm): {q_par/BOHR_NM:.5f}')
print(f'Polar: logarithm ln(1+qc^2 v^2/omega^2): {log_term:.2f}')
print(f'Polar: cross-section per cell (nm^2): {sigma_p*nm2:.3e}')
print(f'Nonpolar: cross-section per cell (nm^2): {sigma_n*nm2:.3e}')
print(f'Ratio polar/nonpolar per cell: {sigma_p/sigma_n:.0f}')
print(f'Ratio polar/nonpolar per volume: {sigma_p/cell_p/(sigma_n/cell_n):.0f}')
for q_nm in (0.01, 0.1, 1.0):
    q = q_nm * BOHR_NM
    ratio = strength_p / (q ** 2 * strength_n)
    print(f'Ratio of differential cross-sections at q={q_nm}/nm: {ratio:.3g}')
print(f'Loss rate, dielectric/charge formula: {rate_dielectric/rate_charge:.4f}')
print(f'Polar: bulk LO loss per length times slab thickness: {sigma_p/cell_p*thick:.3e}')
print(f'Nonpolar: bulk loss per length times slab thickness: {sigma_n/cell_n*thick:.3e}')
print(f'Polar: half of signal lies below q_perp (1/nm): {q_half/BOHR_NM:.4f}')
print(f'Neglected: polar share with q_perp < 1/thickness: {share_surface:.3f}')
print(f'Neglected: photon wavevector sqrt(eps0)*omega/c (1/nm): '
      f'{q_photon/BOHR_NM:.5f}')
print(f'Nonpolar: G111 (1/nm), Si atom Z-f there (e): {g111/BOHR_NM:.2f} {f_g111:.3f}')
print(f'Neglected: Bragg-assisted off the cube axis, whole beam diffracted (nm^2): {sigma_bragg*nm2:.3e}')
print(f'Ratio bulk polar / Bragg-assisted nonpolar off the cube axis, per cell: {sigma_p/sigma_bragg:.1f}')
print('finished without a failed check')
```

Output:

```
Chain: period, bond, ion width (bohr): 6.0 2.0 0.4
Chain: area per atom column (bohr^2): 12.0
Polar chain ion charges (e): 0.75 1.25
Polar chain Born charges (e): 0.5698 -0.5698
Polar chain eps_inf: 12.1212
Polar chain Zborn/eps_inf, atom 1 (e): 0.0470
Polar chain Zeff at q=0.002/bohr, atom 1 (e): 0.0470
Covalent chain Born charge magnitude (e): 0.0000
q=0.01/bohr: optical |Zeff| polar, covalent (e): 0.04699 0.00003
q=0.02/bohr: optical |Zeff| polar, covalent (e): 0.04695 0.00005
q=0.10/bohr: optical |Zeff| polar, covalent (e): 0.04561 0.00013
Covalent chain, q=4.29/bohr: Zeff/bare ion: 0.9896
B atom ROHF/def2-SVP <r^2> (bohr^2): 15.88
B Z-f at 1, 20, 200 /nm (e): 0.00740 1.827 4.599
N atom ROHF/def2-SVP <r^2> (bohr^2): 11.93
N Z-f at 1, 20, 200 /nm (e): 0.00557 1.734 6.229
Si atom ROHF/def2-SVP <r^2> (bohr^2): 31.56
Si Z-f at 1, 20, 200 /nm (e): 0.01471 3.455 12.491
Beam (keV), half-angle (mrad), slab (nm): 60.0 1.0 50.0
Temperature 300 K: kT (meV): 25.85
v/c: 0.4462;  k0 (1/nm): 1291.2
Largest collected q (1/nm): 1.291
Polar: a (nm), Zborn (e), eps_inf: 0.36 1.9 4.5
Polar: LO energy (meV), masses (u): 160 10.8 14.0
Nonpolar: a (nm), Q (e nm), eps_inf: 0.54 0.70 12.0
Nonpolar: optical energy (meV), mass (u): 64 28.1
Phonon occupation polar, nonpolar: 0.0021 0.0918
Polar: Zborn/eps_inf (e): 0.4222
Polar: derived TO energy (meV): 130.6
Polar: derived static dielectric constant: 6.75
Polar: smallest q = omega/v (1/nm): 0.00182
Polar: logarithm ln(1+qc^2 v^2/omega^2): 13.13
Polar: cross-section per cell (nm^2): 1.689e-07
Nonpolar: cross-section per cell (nm^2): 6.048e-11
Ratio polar/nonpolar per cell: 2793
Ratio polar/nonpolar per volume: 9426
Ratio of differential cross-sections at q=0.01/nm: 3.55e+06
Ratio of differential cross-sections at q=0.1/nm: 3.55e+04
Ratio of differential cross-sections at q=1.0/nm: 355
Loss rate, dielectric/charge formula: 0.9987
Polar: bulk LO loss per length times slab thickness: 7.241e-04
Nonpolar: bulk loss per length times slab thickness: 7.682e-08
Polar: half of signal lies below q_perp (1/nm): 0.0484
Neglected: polar share with q_perp < 1/thickness: 0.366
Neglected: photon wavevector sqrt(eps0)*omega/c (1/nm): 0.00211
Nonpolar: G111 (1/nm), Si atom Z-f there (e): 20.15 3.484
Neglected: Bragg-assisted off the cube axis, whole beam diffracted (nm^2): 2.125e-09
Ratio bulk polar / Bragg-assisted nonpolar off the cube axis, per cell: 79.5
finished without a failed check
```
